# Critical Area for Shorts Between Two Long Parallel Wires: a numerical check

```python
"""Average critical area for shorts between two long parallel wires.

Result under test: mean critical area / length = x0**2 / (2*s), for s >= x0.
s: spacing between facing edges, w: wire width, x: disc defect diameter,
x0: diameter at the peak of the size density, q: tail exponent (3 here).
The density rises linearly up to x0 and falls as x**(-q) beyond it.
A disc shorts the wires when it touches both. Lengths are in nm.
"""
import numpy as np
from scipy.constants import nano, micro, centi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import gamma, poisson


def density(x, x0, q=3.0):
    peak = 2 * (q - 1) / ((q + 1) * x0)
    return peak * (x / x0 if x < x0 else (x0 / x) ** q)


def tail_integral(function, start):
    """Integral from start to infinity, using x = start/t."""
    return quad(lambda t: function(start / t) * start / t**2, 0, 1)[0]


def fraction_larger(d, x0, q=3.0):
    def f(x):
        return density(x, x0, q)
    if d < x0:
        return quad(f, d, x0)[0] + tail_integral(f, x0)
    return tail_integral(f, d)


def mean_width_from_geometry(s, w, x0, q=3.0):
    """Integrate over disc centres the fraction of discs that short."""
    def fraction_shorting(y):
        to_upper = max(s / 2 - y, y - s / 2 - w, 0.0)
        to_lower = max(-s / 2 - w - y, y + s / 2, 0.0)
        return fraction_larger(2 * max(to_upper, to_lower), x0, q)
    return 2 * (quad(fraction_shorting, 0, s)[0]
                + tail_integral(fraction_shorting, s))


def pair_law(s, x0):
    return x0**2 / (2 * s)


def end_area(x, s):
    """Extra critical area at the two ends of a finite pair."""
    return x**2 / 2 * np.arccos(s / x) - s / 2 * np.sqrt(x**2 - s**2)


def counted_area(x, s, w, length, n=1600):
    """Count disc centres lying within x/2 of both rectangles."""
    r = x / 2
    steps = (np.arange(n) + 0.5) / n
    u = -r + (length + 2 * r) * steps[:, None]
    y = -r + 2 * r * steps[None, :]
    du = np.maximum(np.maximum(-u, u - length), 0)
    up = np.maximum(np.maximum(s / 2 - y, y - s / 2 - w), 0)
    low = np.maximum(np.maximum(-s / 2 - w - y, y + s / 2), 0)
    hit = (du**2 + up**2 <= r**2) & (du**2 + low**2 <= r**2)
    return hit.mean() * (length + 2 * r) * 2 * r


def array_width(x, s, w, g):
    """Shorting width per period: pairs of gap s, separated by gap g."""
    return min(max(x - s, 0) + max(x - g, 0), s + g + 2 * w)


def counted_array_width(x, s, w, g, n=4000):
    """Count centres whose disc touches at least two wires."""
    period = s + g + 2 * w
    y = (np.arange(n) + 0.5) * period / n
    touched = np.zeros(n, dtype=int)
    for k in range(-6, 7):
        for low in (k * period, k * period + w + s):
            touched += (y + x / 2 >= low) & (y - x / 2 <= low + w)
    return np.mean(touched >= 2) * period


def mean_array_width(s, w, g, x0):
    def integrand(x):
        return array_width(x, s, w, g) * density(x, x0)
    full = s + g + w
    return (quad(integrand, s, g)[0] + quad(integrand, g, full)[0]
            + tail_integral(integrand, full))


def mean_end_area(s, x0, largest):
    def integrand(v):
        x = s * np.exp(v)
        return end_area(x, s) * density(x, x0) * x
    return quad(integrand, 0, np.log(largest / s), limit=200)[0]


# Inputs of the example
s, w, x0 = 40.0, 40.0, 20.0
largest = 10e3
pair_length = 100e3
period = 1000.0
pairs = 10**6
defects_per_cm2 = 1.0
chip_cm2 = pairs * pair_length * period * (nano / centi) ** 2

# Normalisation and geometry, including wires much narrower than the disc
assert abs(fraction_larger(0.0, x0) - 1) < 1e-8
assert abs(fraction_larger(x0, x0) - 0.5) < 1e-8
for x, width in ((60.0, 40.0), (100.0, 40.0), (200.0, 5.0)):
    expected = 300.0 * (x - s) + end_area(x, s)
    # tolerance: a few grid rows of disc centres
    assert abs(counted_area(x, s, width, 300.0) / expected - 1) < 5e-3
assert counted_area(39.0, s, w, 300.0) == 0

# The law, its independence of wire width, and its failure below x0
spacings = (s, 2 * s, 4 * s)
widths = [mean_width_from_geometry(a, w, x0) for a in spacings]
for a, value in zip(spacings, widths):
    assert abs(value / pair_law(a, x0) - 1) < 1e-6
narrow = mean_width_from_geometry(s, 5.0, x0)
assert abs(narrow / widths[0] - 1) < 1e-6
small_s = x0 / 2
below = mean_width_from_geometry(small_s, w, x0)
below_formula = 4 * x0 / 3 - small_s + small_s**3 / (6 * x0**2)
assert abs(below / below_formula - 1) < 1e-5
assert abs(below / pair_law(small_s, x0) - 1) > 0.1

# Other tail exponents
other = {}
for q in (2.8, 3.2):
    first = mean_width_from_geometry(s, w, x0, q)
    second = mean_width_from_geometry(2 * s, w, x0, q)
    assert abs(second / first / 2 ** (2 - q) - 1) < 1e-5
    other[q] = (first, second / first)


# Largest diameter and the sizes that matter
def width_up_to(cut):
    return quad(lambda x: (x - s) * density(x, x0), s, cut, limit=200)[0]


cut_ratio = width_up_to(largest) / widths[0]
assert abs(cut_ratio - (1 - s / largest) ** 2) < 1e-6
half_size = brentq(lambda c: width_up_to(c) - widths[0] / 2, s, 100 * s)
assert abs(half_size / ((2 + np.sqrt(2)) * s) - 1) < 1e-5

# Ends: size of the effect and its logarithmic growth
end_mean = mean_end_area(s, x0, largest)
end_ratio = end_mean / (pair_length * widths[0])
growth = mean_end_area(s, x0, 1e6) - mean_end_area(s, x0, 1e5)
assert abs(growth / (np.pi / 4 * x0**2 * np.log(10)) - 1) < 1e-3

# Arrays: sparse pairs of the example and a dense comb
g = period - s - 2 * w
for gap, sizes in ((g, (100, 900, 950, 1200)), (s, (60, 100, 150))):
    for x in sizes:
        counted = counted_array_width(x, s, w, gap)
        # tolerance: a few grid steps for the sparse pairs, more for the comb
        assert abs(counted - array_width(x, s, w, gap)) < 1.1
sparse_ratio = mean_array_width(s, w, g, x0) / widths[0]
dense_ratio = mean_array_width(s, w, s, x0) / (2 * widths[0])
assert abs(dense_ratio - (s + w) / (2 * s + w)) < 1e-6

# Yield: explicit sum over the number of defects on the chip
area_cm2 = pairs * pair_length * widths[0] * (nano / centi) ** 2
mean_shorts = defects_per_cm2 * area_cm2
fail = -np.expm1(-mean_shorts)
number = np.arange(0, 60)
weights = poisson.pmf(number, defects_per_cm2 * chip_cm2)
survive = np.sum(weights * (1 - area_cm2 / chip_cm2) ** number)
assert abs((1 - survive) - fail) < 1e-12
alpha = 2.0
clustered = quad(lambda z: gamma.pdf(z, alpha, scale=1 / alpha)
                 * -np.expm1(-mean_shorts * z), 0, 40, limit=200)[0]
assert abs(clustered - (1 - (1 + mean_shorts / alpha) ** -alpha)) < 1e-7

print(f"spacing s: {s:.0f} nm; wire width w: {w:.0f} nm")
print(f"peak diameter x0: {x0:.0f} nm")
print(f"defect density, all diameters: {defects_per_cm2:.1f} cm^-2")
print(f"number of pairs: {pairs}")
print(f"length of each pair: {pair_length * nano / micro:.0f} um")
print(f"repeat distance of pairs: {period * nano / micro:.1f} um")
print(f"chip area: {chip_cm2:.2f} cm^2")
print(f"total pair length: {pairs * pair_length * nano:.0f} m")
print(f"fraction of defects larger than s: {fraction_larger(s, x0):.4f}")
for a, value in zip(spacings, widths):
    print(f"mean critical width at s = {a:.0f} nm: {value:.4f} nm")
print(f"mean critical width, s = 40 nm, w = 5 nm: {narrow:.4f} nm")
print(f"total mean critical area: {area_cm2:.5f} cm^2")
print(f"mean number of shorts per chip: {mean_shorts:.5f}")
print(f"probability of at least one short: {100 * fail:.4f} %")
print(f"half of critical area from diameters above: {half_size:.1f} nm")
print(f"below the peak, s = {small_s:.0f} nm: true width {below:.3f} nm")
print(f"below the peak, 1/s law would give: "
      f"{pair_law(small_s, x0):.3f} nm")
print(f"largest diameter assumed: {largest * nano / micro:.0f} um")
print(f"change from largest diameter: {100 * (cut_ratio - 1):.2f} %")
print(f"mean end area per pair: {end_mean:.0f} nm^2")
print(f"change from wire ends: {100 * end_ratio:+.2f} %")
print(f"gap between neighbouring pairs: {g:.0f} nm")
print(f"change from neighbouring pairs: {100 * (sparse_ratio - 1):.2f} %")
print(f"dense comb, area per gap / pair law: {dense_ratio:.4f}")
for q, (value, ratio) in other.items():
    print(f"exponent {q}: mean width at s = 40 nm: {value:.3f} nm")
    print(f"exponent {q}: change from cube law: "
          f"{100 * (value / widths[0] - 1):+.1f} %")
    print(f"exponent {q}: width ratio on doubling s: {ratio:.4f}")
print(f"clustering parameter alpha: {alpha:.1f}")
print(f"failure probability with clustering: {100 * clustered:.4f} %")
print("checks complete")
```

Printed output:

```
spacing s: 40 nm; wire width w: 40 nm
peak diameter x0: 20 nm
defect density, all diameters: 1.0 cm^-2
number of pairs: 1000000
length of each pair: 100 um
repeat distance of pairs: 1.0 um
chip area: 1.00 cm^2
total pair length: 100 m
fraction of defects larger than s: 0.1250
mean critical width at s = 40 nm: 5.0000 nm
mean critical width at s = 80 nm: 2.5000 nm
mean critical width at s = 160 nm: 1.2500 nm
mean critical width, s = 40 nm, w = 5 nm: 5.0000 nm
total mean critical area: 0.00500 cm^2
mean number of shorts per chip: 0.00500
probability of at least one short: 0.4988 %
half of critical area from diameters above: 136.6 nm
below the peak, s = 10 nm: true width 17.083 nm
below the peak, 1/s law would give: 20.000 nm
largest diameter assumed: 10 um
change from largest diameter: -0.80 %
mean end area per pair: 1361 nm^2
change from wire ends: +0.27 %
gap between neighbouring pairs: 880 nm
change from neighbouring pairs: -3.79 %
dense comb, area per gap / pair law: 0.6667
exponent 2.8: mean width at s = 40 nm: 7.557 nm
exponent 2.8: change from cube law: +51.1 %
exponent 2.8: width ratio on doubling s: 0.5743
exponent 3.2: mean width at s = 40 nm: 3.455 nm
exponent 3.2: change from cube law: -30.9 %
exponent 3.2: width ratio on doubling s: 0.4353
clustering parameter alpha: 2.0
failure probability with clustering: 0.4981 %
checks complete
```
